\section*{Substrate photoemission attenuation does not fix the mean oxide thickness}

\section*{The argument under review}

The manuscript describes an oxide deposited on the basal plane of WSe$_2$. After deposition a substrate core line, recorded at normal emission, has fallen to $R=0.684$ of its intensity on the bare crystal. With an attenuation length $L=2$ nm in the oxide, the authors obtain
\begin{equation}
D=-L\ln R=0.76\ \mathrm{nm}.
\label{eq:D}
\end{equation}
They then argue as follows. The analysed spot is much larger than any feature of the film, so the measurement averages over the surface, and $D$ is therefore the mean thickness, whether or not the film is closed. As support they note that the oxide-to-substrate intensity ratio gives the same value.

The arithmetic is correct, and the measurement does average over the surface. What has to be settled is which quantity it averages, and whether the intensity ratio is independent evidence. By mean thickness I understand the oxide volume divided by the total area, bare parts included, and I write it $\langle d\rangle$, where $d$ is the local thickness and the brackets denote an average over area.

\section*{What the intensity averages}

I take the manuscript's own model: electrons travel in straight lines, the oxide has a single attenuation length, and the substrate and its illumination are laterally uniform. An electron that starts at depth $z$ in the substrate, below a point where the oxide has thickness $d$, escapes along the normal without loss with probability $e^{-z/L_s}e^{-d/L}$, where $L_s$ is the attenuation length in the substrate. For a channel of thickness $c$, the signal relative to the bare reference is
\begin{equation}
R=\frac{\left\langle e^{-d/L}\int_0^c e^{-z/L_s}\,dz\right\rangle}{\int_0^c e^{-z/L_s}\,dz}
=\left\langle e^{-d/L}\right\rangle .
\label{eq:R}
\end{equation}
The depth integral is the same at every point, so it cancels, for a thin channel as for a bulk crystal.

The average is thus taken over the transmission, and the logarithm in Eq.~(\ref{eq:D}) is applied afterwards. The mean thickness would require the opposite order, $\langle d\rangle=\langle -L\ln e^{-d/L}\rangle$. The two orders agree for a uniform film. To see what happens otherwise, let islands of height $t$ cover a fraction $f$ of the plane:
\begin{equation}
R=1-f+f\,e^{-t/L}.
\label{eq:islands}
\end{equation}
With $f=0.5$ and $t=2$ nm,
\begin{equation}
R=0.5+0.5\times0.3679=0.684,\qquad \langle d\rangle=ft=1.00\ \mathrm{nm}.
\end{equation}
This film reproduces the manuscript's datum and contains more oxide than the authors report. Their value lies $0.24$ nm, or 24\% of the true mean, too low. The physical reason is that the bare half transmits everything, while the second nanometre of an island removes less signal than the first. The same oxide spread evenly, 1 nm thick, would transmit $e^{-0.5}=0.607$.

\section*{The intensity ratio is the same datum}

Where the oxide has thickness $d$, its own line, normalised to that of a very thick oxide, has the intensity
\begin{equation}
\frac{\int_0^d e^{-z/L}\,dz}{\int_0^\infty e^{-z/L}\,dz}=1-e^{-d/L}.
\end{equation}
Here the oxide line is assumed to have the same $L$ as the substrate line, which is reasonable when their kinetic energies are close. Averaging over area gives $R_{\rm ox}=1-R$. The ratio formula then yields
\begin{equation}
L\ln\!\left(1+\frac{R_{\rm ox}}{R}\right)=L\ln\frac{R+1-R}{R}=-L\ln R=D
\end{equation}
for any distribution of thickness. For the half-covered surface it again returns 0.76 nm. When the two attenuation lengths are equal, the agreement can test the intensity calibration, but it says nothing about the uniformity of the film.

\section*{How far the mean can lie from the reading}

The exponential is convex and lies above its tangent at $\langle d\rangle$:
\begin{equation}
e^{-d/L}\ge e^{-\langle d\rangle/L}\left(1-\frac{d-\langle d\rangle}{L}\right).
\end{equation}
On averaging, the term linear in $d-\langle d\rangle$ vanishes and $R\ge e^{-\langle d\rangle/L}$ remains. Taking $-L\ln$ of both sides reverses the inequality, so $D\le\langle d\rangle$. The tangent touches the curve at one point, so equality requires a uniform film. Within this model $D$ is a lower bound on the mean thickness.

An upper bound needs further information. Suppose that no part of the film is thicker than $H$. Between $0$ and $H$ the exponential lies below its chord,
\begin{equation}
e^{-d/L}\le 1-\frac dH\left(1-e^{-H/L}\right).
\end{equation}
Averaging and solving for $\langle d\rangle$ gives
\begin{equation}
D\le\langle d\rangle\le\frac{H(1-R)}{1-e^{-H/L}} .
\label{eq:range}
\end{equation}
The upper end is reached when every point is either bare or covered to height $H$. Values in between are reached by dividing the surface between the two extreme films: each has the same $R$, so the mixture has it too, while the mean thickness varies linearly with the division.

For $H=2$ nm the range is 0.76 to 1.00 nm, and the half-covered surface is its upper end. For $H=5$ nm the extreme film has coverage $0.3161/0.9179=0.344$ and mean thickness $0.344\times5=1.72$ nm. If $H$ is unknown there is no upper bound, because the right-hand side of Eq.~(\ref{eq:range}) grows as $H(1-R)$.

\section*{When the uniform-film reading is adequate}

The manuscript's formula is useful where thickness variations are small compared with $L$. Put $\delta=d-\langle d\rangle$, so that $\langle\delta\rangle=0$, and expand:
\begin{align}
R&=e^{-\langle d\rangle/L}\left(1+\frac{\langle\delta^2\rangle}{2L^2}-\frac{\langle\delta^3\rangle}{6L^3}+O(L^{-4})\right),\\
D&=\langle d\rangle-\frac{\langle\delta^2\rangle}{2L}+\frac{\langle\delta^3\rangle}{6L^2}+O(L^{-3}).
\label{eq:long}
\end{align}
The second line follows from $\ln(1+\epsilon)=\epsilon+O(\epsilon^2)$, since $\epsilon^2$ is of order $L^{-4}$. For islands $\langle\delta^2\rangle=f(1-f)t^2$, and the leading shortfall relative to the mean is
\begin{equation}
\frac{\langle d\rangle-D}{\langle d\rangle}\simeq\frac{(1-f)\,t}{2L}.
\label{eq:rel}
\end{equation}
This gives 25\% for the half-covered surface, where the full result is 24\%. The agreement is helped by the choice $f=0.5$, for which $\langle\delta^3\rangle=f(1-f)(1-2f)t^3$ vanishes. With $t=L$ the leading term is 30\% too high at $f=0.1$ and 16\% too low at $f=0.8$.

A longer attenuation length, obtained with harder X-rays, reduces the bias. At $L=8$ nm the same islands read 0.94 nm. The trend holds for every non-uniform film. For $L_1<L_2$ put $y=e^{-d/L_2}$ and $p=L_2/L_1>1$. Since $y^p$ is convex in $y$, $\langle y^p\rangle\ge\langle y\rangle^p$, or $R(L_1)\ge R(L_2)^{L_2/L_1}$. Taking $-L_1\ln$ of both sides gives $D(L_1)\le D(L_2)$.

In the opposite limit, $t\gg L$, the islands are opaque and Eq.~(\ref{eq:islands}) gives
\begin{equation}
D\to-L\ln(1-f).
\end{equation}
At half coverage and $L=2$ nm this is 1.39 nm. Further vertical growth adds oxide without limit, yet for electrons leaving exactly along the normal the reading never passes this value. With a finite acceptance cone, tall islands shadow the gaps and the reading does rise: stripes 20 nm wide and 20 nm high, with gaps of 20 nm, read about 1.6 nm for a half-angle of $15^\circ$, still far below their mean of 10 nm. The reading then measures the bare area seen by the analyser, not the amount of oxide.

\section*{What a second line would add}

The authors could record a substrate line at lower kinetic energy. To halve the attenuation length, the energy must fall from about 1.4 keV to roughly 0.6 keV, which calls for softer X-rays. Let the second attenuation length be $L/2=1$ nm. With $x=e^{-d/L}$ the two signals are $R=\langle x\rangle$ and $R_2=\langle x^2\rangle$, so that $R_2-R^2$ is the variance of the transmission and vanishes for a uniform film. The half-covered surface gives $R_2=0.568$, whereas a uniform film with the same $R$ would give $0.684^2=0.468$. Read as a uniform film, the second line yields 0.57 nm instead of 0.76 nm. If the attenuation lengths and the bare references are reliable, this disagreement reveals the non-uniformity. They have to be checked, because a uniform film 0.37 nm thick would give the same two readings if both signals were recorded about 18\% too low.

If one assumes bare areas plus islands of a single height with transmission $x_t$, then $1-R=f(1-x_t)$ and $1-R_2=f(1-x_t)(1+x_t)$. Division gives
\begin{equation}
x_t=\frac{1-R_2}{1-R}-1=0.368,\qquad f=\frac{1-R}{1-x_t}=0.50,
\end{equation}
and hence $t=-L\ln x_t=2.0$ nm. The mean of 1.00 nm is recovered, but through the assumed shape of the distribution.

To find what the two data imply without that assumption, write $d=g(x)=-L\ln x$. Let $q(x)$ be the quadratic that equals $g$ at $x=1$ and agrees with it in value and slope at $x_t$. For a given other $x$, choose $K$ so that
\begin{equation}
F(s)=g(s)-q(s)-K(s-1)(s-x_t)^2
\end{equation}
vanishes at $s=x$. Then $F$ vanishes at three distinct points, so $F'$ vanishes at two points between them and also at $x_t$. Hence $F'''$ vanishes at some $\xi$, which gives $6K=g'''(\xi)=-2L/\xi^3$ and
\begin{equation}
g(x)-q(x)=\frac{L}{3\xi^3}(1-x)(x-x_t)^2\ge0 .
\end{equation}
Averaging gives $\langle d\rangle\ge\langle q\rangle$. Because $q$ is quadratic, $\langle q\rangle$ depends on the film through $R$ and $R_2$ alone. It can therefore be evaluated for the fitted island film, where $q=d$ at both heights, and it equals $ft$. The island fit thus gives the smallest mean compatible with the two data.

For the largest mean, replace the point $x=1$ by $x_H=e^{-H/L}$, and $x_t$ by a value $x'$. The factor $(s-1)$ becomes $(s-x_H)$, which is not negative, so $g-q\le0$. The extreme film has transmission $x'$ on a fraction $p$ and height $H$ elsewhere. From $R-x_H=p(x'-x_H)$ and $R_2-x_HR=p\,x'(x'-x_H)$,
\begin{equation}
x'=\frac{R_2-x_HR}{R-x_H},\qquad p=\frac{R-x_H}{x'-x_H}.
\end{equation}
For $H=5$ nm, $x_H=0.082$ and $x'=0.850$. This describes a film 0.325 nm thick on 78.4\% of the plane and 5 nm islands on the remaining 21.6\%. Its mean is $0.7838\times0.3252+0.2162\times5=1.34$ nm. The range has narrowed from 0.76--1.72 nm to 1.00--1.34 nm, even with noiseless data, but it has not closed.

\section*{Tilting the sample}

Tilting by an angle $\theta$ lengthens the path through a flat layer to $d/\cos\theta$. For islands much wider than they are high, $L$ is replaced by $L\cos\theta$, with the bare reference taken at the same angle. At $60^\circ$ this is 1 nm, and the half-covered surface again reads 0.57 nm, while a uniform film would still read 0.76 nm if the electrons travel in straight lines. The elastic scattering considered in the next section, one collision in five, shifts this last value by about $-0.01$ nm for a bulk substrate and $+0.07$ nm for a very thin emitting layer; with three elastic collisions in ten the latter shift reaches about 0.1 nm.

Narrow islands weaken the contrast, because some electrons cross their side walls. Consider stripes of width $w$ separated by gaps $w$, tilted across their length. A ray advances sideways by $s=t\tan\theta\le w$ while it rises through the height $t$. Let $a=t/(L\cos\theta)$. In each period $2w$, rays from a width $w-s$ stay in oxide, rays from an equal width stay in the gap, and rays from two bands of width $s$ cross a wall. In these bands the fraction $u$ of the path lying in oxide is spread evenly from 0 to 1, so the average transmission is $\int_0^1e^{-au}du=(1-e^{-a})/a$. Therefore
\begin{equation}
R=\left(1-\frac sw\right)\frac{1+e^{-a}}2+\frac sw\,\frac{1-e^{-a}}a .
\label{eq:stripes}
\end{equation}
For $w=20$ nm and $\theta=60^\circ$, $s=3.46$ nm and $a=2$, so $R=0.544$ and the reading is 0.61 nm. The fall from 0.76 nm remains visible. At $w\approx4.7$ nm, however, the tilted reading is also 0.76 nm and the stripes pass for a uniform film; for narrower stripes it lies above 0.76 nm. An unchanged reading therefore does not exclude narrow islands.

\section*{The numbers beside a real surface}

The basal plane of WSe$_2$ has no dangling bonds, and oxide deposition from molecular precursors tends to start at defects, steps and adsorbates, so an island film has to be considered here. For electrons of about 1.4 keV, rough estimates of the attenuation length are about 2.5 nm in Al$_2$O$_3$, where the inelastic mean free path is near 3 nm, and 3 to 3.5 nm in SiO$_2$; the manuscript's 2 nm is on the short side for a light oxide. At 3 nm, Eq.~(\ref{eq:rel}) puts the shortfall for the same islands near 17\%. The coverage and height used above are chosen values, not a claim about this sample.

Several effects outside the model shift the reading of 0.76 nm. For fixed $R$, a value of $L$ that is 10\% too large adds 0.08 nm, and a substrate signal 1\% too low adds 0.02 nm. A uniform carbon layer 0.3 nm thick with attenuation length 3 nm, present on the sample but not on the reference, multiplies $R$ by $e^{-0.1}$ and adds $0.1L=0.20$ nm. This would nearly hide the shortfall, so a reading close to the true mean may result from two cancelling errors. For the 20 nm stripes, electrons leaving at $10^\circ$ but analysed as normal emission give a reading higher by 0.01 nm, by Eq.~(\ref{eq:stripes}).

Elastic scattering makes the attenuation depart from an exponential. I estimated this with a random walk of electrons in which one collision in five is elastic and isotropic, in oxide and substrate alike. The length scale was set so that a flat 2 nm film still transmits $e^{-1}$. Wide islands then still give $R=0.684$, so Eq.~(\ref{eq:D}) still returns 0.76 nm. On the computed attenuation curve, however, the uniform film with this $R$ is about 0.01 nm thicker for a bulk substrate, and about 0.05 nm thicker if the signal comes only from a very thin layer at the substrate surface. Photoelectron diffraction in the crystal and chemical change of the substrate are not included in any of these figures.

\section*{Revision requested}

The value 0.76 nm should be called a uniform-film equivalent thickness. A mean thickness can be stated if the coverage is measured separately, for instance by scanning probe microscopy, and the islands have nearly one height. Solving Eq.~(\ref{eq:islands}) for $t$ then gives
\begin{equation}
\langle d\rangle=ft=-fL\ln\!\left(1-\frac{1-R}{f}\right),\qquad f>1-R .
\end{equation}
With $R=0.684$, coverages of 0.45, 0.50 and 0.55 give means of 1.09, 1.00 and 0.94 nm, so the uncertainty of the coverage must be carried into the result. The distinction also matters for the device: a metal gate that fills the gaps of the half-covered surface touches the channel, whereas the closed 0.76 nm film inferred from the same intensity would keep them apart, although electrons could still tunnel through so thin a layer.
